**Zero-temperature multiphonon capture: overlaps, rate and limits**

The program tests the p-phonon weight F_p = exp(-S) S^p/p! and the capture rate 2π|V|²F_p/(ħ·ħω), averaged over trap depths in a window one phonon quantum wide. Here S is the Huang–Rhys factor, V the constant electronic coupling, ħω the phonon energy and p the trap depth divided by ħω. It asserts that the weights agree with numerical overlaps of displaced oscillator functions, and that the averaged rate agrees with exact two-state vibronic dynamics; the printed ratio is 0.99966. It also asserts that an isolated resonant defect oscillates instead of decaying. Further assertions cover equal-frequency modes, linear non-Condon coupling, thermal phonons, the crossing barrier, phonon spread and the Coulomb factor at one parameter value. For rough Ga2O3 film parameters with S = 10 and p = 20, the output gives a capture coefficient of 4.5 × 10⁻¹¹ cm³/s and a lifetime of 2.2 µs. Thermal phonons at 300 K raise the rate by a factor of 2.6, while a change of about 5% in the final mode frequency multiplies it by 0.22 or 3.3.

## Numerical verification

```python
# Result under test: a carrier is captured by a defect while one harmonic mode,
# initially in its ground state, is displaced without change of frequency.
# With constant electronic coupling V (Condon), the p-phonon weight is
#     F_p = exp(-S) S**p / p!
# and the rate averaged over trap depths in a window one quantum wide is
#     Gamma_p = 2 pi V**2 F_p / (hbar * quantum).
# S: Huang-Rhys factor; quantum: phonon energy; p: trap depth / quantum.
# Dimensionless coordinate q: initial minimum at 0, final one at sqrt(2 S).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln
import mpmath as mp

GRID = np.linspace(-20.0, 26.0, 6001)
STEP = GRID[1] - GRID[0]


def poisson(m, mean):
    m = np.asarray(m, dtype=float)
    return np.exp(m * np.log(mean) - mean - gammaln(m + 1))


def oscillator_states(x, count):
    states = np.zeros((count, x.size))
    states[0] = np.pi ** -0.25 * np.exp(-x ** 2 / 2)
    if count > 1:
        states[1] = np.sqrt(2) * x * states[0]
    for n in range(1, count - 1):
        states[n + 1] = (np.sqrt(2 / (n + 1)) * x * states[n]
                         - np.sqrt(n / (n + 1)) * states[n - 1])
    return states


def overlaps(S, n_initial, n_final, freq_ratio=1.0, operator=1.0):
    """Quadrature of <m_final| operator(q) |n_initial>."""
    initial = oscillator_states(GRID, n_initial)
    shifted = np.sqrt(freq_ratio) * (GRID - np.sqrt(2 * S))
    final = freq_ratio ** 0.25 * oscillator_states(shifted, n_final)
    return (final * operator) @ initial.T * STEP


def final_population(gap, S, V, times, size=30):
    """Exact two-state vibronic dynamics; energies in quanta, hbar = 1."""
    lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    number, one = np.diag(np.arange(float(size))), np.eye(size)
    h_final = number - np.sqrt(S) * (lower + lower.T) + S * one
    h = np.block([[number + gap * one, V * one], [V * one, h_final]])
    energy, vectors = np.linalg.eigh(h)
    phases = np.exp(-1j * np.outer(energy, times))
    amplitude = vectors[size:] @ (phases * vectors[0][:, None])
    return np.sum(np.abs(amplitude) ** 2, axis=0)


def thermal_weight(p, S, occupation):
    """Net p phonons: emitted minus absorbed, two Poisson counts."""
    k = np.arange(100)
    return np.sum(poisson(p + k, S * (occupation + 1))
                  * poisson(k, S * occupation))


def coulomb_factor(eta):
    """Density at an attractive centre relative to a plane wave."""
    return 2 * np.pi * eta / (-np.expm1(-2 * np.pi * eta))


# Displaced-oscillator overlaps, including their signs
levels = np.arange(31)
for S_test in (0.7, 3.0, 10.0):
    numeric = overlaps(S_test, 1, 31)[:, 0]
    formula = (-1.0) ** levels * np.sqrt(poisson(levels, S_test))
    assert np.max(np.abs(numeric - formula)) < 1e-10

# Three modes of equal frequency act as one mode with the summed S
parts = [overlaps(s, 1, 31)[:, 0] ** 2 for s in (4.0, 3.5, 2.5)]
combined = np.convolve(np.convolve(parts[0], parts[1])[:31], parts[2])[:31]
assert np.max(np.abs(combined - poisson(levels, 10.0))) < 1e-10

# Averaged rate from exact dynamics over a window of trap depths
S_dyn, p_dyn, V_dyn = 1.5, 3, 2e-4
times = np.array([40 * np.pi, 120 * np.pi])
count = 400
gaps = p_dyn - 0.5 + (np.arange(count) + 0.5) / count
mean_pop = np.mean([final_population(g, S_dyn, V_dyn, times)
                    for g in gaps], axis=0)
rate_exact = (mean_pop[1] - mean_pop[0]) / (times[1] - times[0])
rate_golden = 2 * np.pi * V_dyn ** 2 * poisson(p_dyn, S_dyn)
# tolerance: residual edge oscillations and onset of saturation
assert abs(rate_exact / rate_golden - 1) < 5e-3

# One isolated resonant defect oscillates instead of decaying
rabi = V_dyn * np.sqrt(poisson(p_dyn, S_dyn))
rabi_pop = final_population(float(p_dyn), S_dyn, V_dyn,
                            np.array([np.pi / 2, np.pi]) / rabi)
assert rabi_pop[0] > 0.99 and rabi_pop[1] < 0.01

# Example inputs: rough typical values or round choices for a Ga2O3 film
depth, quantum, S = 0.80, 0.040, 10.0              # eV, eV, -
coupling, volume_nm3 = 0.010, 1.0                   # eV, nm^3
trap_density, pulse_density = 1e16, 1e14            # cm^-3
mobility, mass_ratio, temperature = 10.0, 0.28, 300.0
permittivity, capture_radius_nm = 10.0, 0.5
spread, slope = 0.005, 0.10                         # eV, per unit q
p = int(round(depth / quantum))
assert abs(depth / quantum - p) < 1e-9

hbar_ev = const.hbar / const.e
kT = const.k * temperature / const.e
mass = mass_ratio * const.m_e
weight = float(poisson(p, S))
weight_quad = overlaps(S, 1, p + 1)[p, 0] ** 2
assert abs(weight_quad / weight - 1) < 1e-8
delta_q = np.sqrt(2 * const.hbar ** 2 * S / (quantum * const.e))
delta_q /= np.sqrt(const.atomic_mass) * const.angstrom
prefactor = (2 * np.pi * coupling ** 2 * volume_nm3 * 1e-21
             / (hbar_ev * quantum))
capture = prefactor * weight
lifetime = 1 / (capture * trap_density)
conductivity = const.e * mobility * pulse_density

# Barrier at the crossing of the two potential curves
d = np.sqrt(2 * S)
crossing = brentq(lambda q: p + q * q / 2 - (q - d) ** 2 / 2, -20, 20)
barrier = quantum * (p - S) ** 2 / (4 * S)
assert abs(quantum * crossing ** 2 / 2 - barrier) < 1e-10

# For fixed p the weight is largest at S = p
S_scan = np.linspace(1, 40, 3901)
S_best = S_scan[np.argmax(poisson(p, S_scan))]
assert abs(S_best - p) < 0.011

# Thermal phonons: closed form against the sum over initial levels
occupation = 1 / np.expm1(quantum / kT)
boltzmann = np.exp(-quantum / kT)
table = overlaps(S, 26, 26 + p)
explicit = sum((1 - boltzmann) * boltzmann ** n * table[n + p, n] ** 2
               for n in range(26))
weight_hot = thermal_weight(p, S, occupation)
assert abs(explicit / weight_hot - 1) < 1e-7
capture_hot = prefactor * weight_hot
kinetic = 1.5 * kT
kinetic_factor = thermal_weight(p + 1, S, occupation) / weight_hot

# Coupling that varies linearly with q
non_condon = {}
for sign in (1, -1):
    lam = sign * slope
    numeric = overlaps(S, 1, p + 1, operator=1 + lam * GRID)[p, 0] ** 2
    factor = (1 + lam * (S - p) / np.sqrt(2 * S)) ** 2
    assert abs(numeric / weight / factor - 1) < 1e-7
    non_condon[sign] = factor

# Final mode softer or harder, chosen so that energy is still conserved
freq_result = {}
for m in (p + 1, p - 1):
    ratio = (p + 0.5) / (m + 0.5)
    column = overlaps(S, 1, 60, freq_ratio=ratio)[:, 0]
    assert abs(np.sum(column ** 2) - 1) < 1e-8
    freq_result[m] = (ratio, column[m] ** 2 / ratio / weight)

# Spread of phonon energies: sum of lines against a time integral
s = spread / quantum
m = np.arange(1, 100)
lines = np.exp(-(p - m) ** 2 / (2 * m * s * s)) / np.sqrt(2 * np.pi * m) / s
smooth = np.sum(poisson(m, S) * lines)
t = np.linspace(-80, 80, 16001)
one_phonon = np.exp(-1j * t - (s * t) ** 2 / 2)
integrand = np.exp(1j * p * t - S) * (np.exp(S * one_phonon) - 1)
smooth_time = np.sum(integrand).real * (t[1] - t[0]) / (2 * np.pi)
assert abs(smooth_time / smooth - 1) < 1e-6

# Coulomb enhancement if the trap attracted the carrier with charge one
wave = float(mp.coulombf(0, -1.3, mp.mpf("1e-5"))) / 1e-5
assert abs(wave ** 2 / coulomb_factor(1.3) - 1) < 1e-3
rydberg = (const.value("Rydberg constant times hc in eV")
           * mass_ratio / permittivity ** 2)
# x = u**2 is kinetic energy / kT with Maxwell weight
attraction = quad(lambda u: 4 / np.sqrt(np.pi) * u * u * np.exp(-u * u)
                  * coulomb_factor(np.sqrt(rydberg / kT) / u),
                  1e-9, 10)[0]

# Other limits at the temperature of use
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass)) * 100
diffusion_limit = 4 * np.pi * mobility * kT * capture_radius_nm * 1e-7
band_density = 2 * (mass * const.k * temperature
                    / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6
emission = capture_hot * band_density * np.exp(-depth / kT)

print(f"Trap depth: {depth:.2f} eV")
print(f"Phonon quantum: {quantum*1e3:.0f} meV")
print(f"Huang-Rhys factor S: {S:.1f}")
print(f"Phonon number p: {p}")
print(f"Displacement DeltaQ: {delta_q:.3f} amu^0.5 angstrom")
print(f"Coupling V in {volume_nm3:.0f} nm^3: {coupling*1e3:.0f} meV")
print(f"Trap density: {trap_density:.1e} cm^-3")
print(f"Pulse carrier density: {pulse_density:.1e} cm^-3")
print(f"Mobility: {mobility:.0f} cm^2/Vs")
print(f"Effective mass: {mass_ratio:.2f} m_e")
for k in (0, 5, 10, 15):
    print(f"F_{k}: {float(poisson(k, S)):.4e}")
print(f"F_{p} from formula: {weight:.6e}")
print(f"F_{p} from quadrature: {weight_quad:.6e}")
print(f"F_{p+1}/F_{p}: {float(poisson(p+1, S))/weight:.4f}")
print(f"S of largest F_{p}: {S_best:.2f}")
print(f"Crossing barrier: {barrier:.3f} eV")
print(f"Capture prefactor: {prefactor:.3e} cm^3/s")
print(f"Capture coefficient, T=0: {capture:.3e} cm^3/s")
print(f"Lifetime, T=0 phonons: {lifetime*1e6:.3f} us")
print(f"Initial photoconductivity: {conductivity:.3e} S/cm")
print(f"Dynamics test S, p: {S_dyn:.1f}, {p_dyn}")
print(f"Dynamics test V: {V_dyn:.1e} quanta")
print(f"Exact/golden-rule rate: {rate_exact/rate_golden:.5f}")
print(f"Isolated defect, half cycle: {rabi_pop[0]:.4f}")
print(f"Isolated defect, full cycle: {rabi_pop[1]:.1e}")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Phonon occupation: {occupation:.4f}")
print(f"Thermal phonon factor: {weight_hot/weight:.3f}")
print(f"Capture coefficient, hot: {capture_hot:.3e} cm^3/s")
print(f"Lifetime, hot: {1e6/(capture_hot*trap_density):.3f} us")
print(f"Thermal speed: {speed:.3e} cm/s")
print(f"Cross-section, hot: {capture_hot/speed:.3e} cm^2")
print(f"Mean kinetic energy: {kinetic*1e3:.1f} meV")
print(f"Factor for one more quantum, hot: {kinetic_factor:.3f}")
print(f"Factor for S +10%: {float(poisson(p, 1.1*S))/weight:.3f}")
print(f"Factor for S -10%: {float(poisson(p, 0.9*S))/weight:.3f}")
for k, (ratio, change) in freq_result.items():
    print(f"Final/initial frequency {ratio:.4f}: factor {change:.3f}")
print(f"Non-Condon slope +{slope:.2f}: factor {non_condon[1]:.3f}")
print(f"Non-Condon slope -{slope:.2f}: factor {non_condon[-1]:.3f}")
print(f"Phonon energy spread: {spread*1e3:.0f} meV")
print(f"Width of p-phonon line: {spread*np.sqrt(p)*1e3:.1f} meV")
print(f"Phonon-spread factor: {smooth/weight:.3f}")
print(f"Relative permittivity: {permittivity:.0f}")
print(f"Attractive-charge factor: {attraction:.2f}")
print(f"Capture radius: {capture_radius_nm:.1f} nm")
print(f"Diffusion limit: {diffusion_limit:.2e} cm^3/s")
print(f"Band density of states: {band_density:.2e} cm^-3")
print(f"Thermal emission rate: {emission:.2e} 1/s")
print(f"Largest trap filling: {pulse_density/trap_density:.3f}")
print(f"Carrier/band density: {pulse_density/band_density:.1e}")
print("PASS")
```

Output:

```
Trap depth: 0.80 eV
Phonon quantum: 40 meV
Huang-Rhys factor S: 10.0
Phonon number p: 20
Displacement DeltaQ: 1.446 amu^0.5 angstrom
Coupling V in 1 nm^3: 10 meV
Trap density: 1.0e+16 cm^-3
Pulse carrier density: 1.0e+14 cm^-3
Mobility: 10 cm^2/Vs
Effective mass: 0.28 m_e
F_0: 4.5400e-05
F_5: 3.7833e-02
F_10: 1.2511e-01
F_15: 3.4718e-02
F_20 from formula: 1.866081e-03
F_20 from quadrature: 1.866081e-03
F_21/F_20: 0.4762
S of largest F_20: 20.00
Crossing barrier: 0.100 eV
Capture prefactor: 2.386e-08 cm^3/s
Capture coefficient, T=0: 4.453e-11 cm^3/s
Lifetime, T=0 phonons: 2.246 us
Initial photoconductivity: 1.602e-04 S/cm
Dynamics test S, p: 1.5, 3
Dynamics test V: 2.0e-04 quanta
Exact/golden-rule rate: 0.99966
Isolated defect, half cycle: 1.0000
Isolated defect, full cycle: 2.2e-08
Temperature of use: 300 K
Phonon occupation: 0.2704
Thermal phonon factor: 2.608
Capture coefficient, hot: 1.162e-10 cm^3/s
Lifetime, hot: 0.861 us
Thermal speed: 2.034e+07 cm/s
Cross-section, hot: 5.712e-18 cm^2
Mean kinetic energy: 38.8 meV
Factor for one more quantum, hot: 0.565
Factor for S +10%: 2.475
Factor for S -10%: 0.330
Final/initial frequency 0.9535: factor 0.219
Final/initial frequency 1.0513: factor 3.325
Non-Condon slope +0.10: factor 0.603
Non-Condon slope -0.10: factor 1.497
Phonon energy spread: 5 meV
Width of p-phonon line: 22.4 meV
Phonon-spread factor: 1.060
Relative permittivity: 10
Attractive-charge factor: 8.63
Capture radius: 0.5 nm
Diffusion limit: 1.62e-07 cm^3/s
Band density of states: 3.72e+18 cm^-3
Thermal emission rate: 1.57e-05 1/s
Largest trap filling: 0.010
Carrier/band density: 2.7e-05
PASS
```
